# Why contamination leaves the slope of an oxide-thickness calibration alone: a program that tests the result

```python
"""
Result under test: photoemission oxide thickness y, computed with an assumed
attenuation length L_a, plotted against ellipsometric thickness x = t + c, obeys
    y = (L_a/L) (x - c),
so the slope gives the attenuation length L and a constant adsorbed layer
(oxide-equivalent thickness c) enters only the intercept.
t: true oxide thickness; L: attenuation length in the oxide; all lengths in nm.
Synthetic data: depth quadrature for photoemission, full multilayer Fresnel
optics with numerical inversion for ellipsometry. Fields vary as exp(-i w t).
Material parameters are rough typical values for SiO2 on Si.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------- parameters ----------
L_TRUE, L_ASSUMED, L_BULK_SI = 3.5, 3.0, 3.0
SI_STRENGTH = 1.3                 # Si 2p emission per depth, Si relative to SiO2
COS_E = np.cos(np.radians(34.0))  # emission angle from the normal
WAVELENGTH, ANGLE = 632.8, 70.0
N_SI, N_OX, N_AD = 3.88 + 0.02j, 1.46, 1.40
D_AD = 0.6                        # adsorbate on the ellipsometry samples
t = np.arange(1.5, 8.01, 0.5)
n = len(t)
t_mean, t_range = t.mean(), t[-1] - t[0]
S_tt = np.sum((t - t_mean) ** 2)
kappa = L_ASSUMED / L_TRUE


# ---------- photoemission ----------
def oxide_signal(thick, length, adsorbate=0.0):
    reach = length * COS_E
    emitted = quad(lambda z: np.exp(-z / reach), 0, thick)[0]
    return emitted * np.exp(-adsorbate / reach)


def silicon_signal(cover, length):
    emitted = quad(lambda z: np.exp(-z / (L_BULK_SI * COS_E)), 0, np.inf)[0]
    return SI_STRENGTH * emitted * np.exp(-cover / (length * COS_E))


R0 = oxide_signal(np.inf, L_TRUE) / silicon_signal(0.0, L_TRUE)


def xps_thickness(thick, r0=R0, length_si=L_TRUE, adsorbate=0.0, suboxide=0.0):
    """Thickness the analyst reports; suboxide attenuates but is not counted."""
    ratio = (oxide_signal(thick, L_TRUE, adsorbate)
             / silicon_signal(thick + suboxide + adsorbate, length_si))
    return L_ASSUMED * COS_E * np.log(1 + ratio / r0)


# ---------- ellipsometry ----------
def ellipsometric_phase(layers, angle=ANGLE):
    """Phase of -r_p/r_s; layers = [(index, thickness), ...] from the top."""
    k = 2 * np.pi / WAVELENGTH
    eps = [1.0 + 0j] + [complex(m) ** 2 for m, _ in layers] + [N_SI ** 2]
    q = [k * np.sqrt(e - np.sin(np.radians(angle)) ** 2) for e in eps]
    reflect = []
    for pol in "ps":
        adm = [qi / e if pol == "p" else qi for qi, e in zip(q, eps)]
        r = (adm[-2] - adm[-1]) / (adm[-2] + adm[-1])
        for j in range(len(layers), 0, -1):
            turn = r * np.exp(2j * q[j] * layers[j - 1][1])
            top = (adm[j - 1] - adm[j]) / (adm[j - 1] + adm[j])
            r = (top + turn) / (1 + top * turn)
        reflect.append(r)
    return np.angle(-reflect[0] / reflect[1])


def ellipsometer_thickness(thick, adsorbate=D_AD, n_true=N_OX, angle_true=ANGLE):
    """Invert the measured phase with a single-oxide model at nominal settings."""
    seen = ellipsometric_phase([(N_AD, adsorbate), (n_true, thick)], angle_true)
    return brentq(lambda d: ellipsometric_phase([(N_OX, d)]) - seen, -1.0, 13.0)


def calibrate(x, y):
    """Return slope, intercept, inferred L and inferred constant offset."""
    m, b = np.polyfit(x, y, 1)
    return m, b, L_ASSUMED / m, -b / m


# ---------- first-order optics against the full multilayer result ----------
eps_s = N_SI ** 2
phi = np.radians(ANGLE)


def weight(index):
    e = index ** 2
    return (eps_s - e) * (e - 1) / e


A = (4 * np.pi / WAVELENGTH * np.cos(phi) * np.sin(phi) ** 2 * eps_s
     / ((eps_s - 1) * (eps_s * np.cos(phi) ** 2 - np.sin(phi) ** 2)))
bare = ellipsometric_phase([])
tiny = 0.01
for stack in ([(N_OX, tiny)], [(N_AD, tiny)], [(N_AD, tiny), (N_OX, 2 * tiny)]):
    full = ellipsometric_phase(stack) - bare
    first = (A * sum(d * weight(m) for m, d in stack)).real
    assert abs(full / first - 1) < 2e-3
sensitivity = np.degrees((A * weight(N_OX)).real)
equivalence = (A * weight(N_AD)).real / (A * weight(N_OX)).real
c_first = equivalence * D_AD

# ---------- main regression ----------
y = np.array([xps_thickness(d) for d in t])
x = np.array([ellipsometer_thickness(d) for d in t])
assert np.allclose(y, kappa * t, rtol=1e-6)
slope, intercept, L_fit, c_fit = calibrate(x, y)
assert abs(L_fit / L_TRUE - 1) < 2e-3
assert abs(c_fit - c_first) < 0.015
offset_spread = np.ptp(x - t)

series = []
for d_ad in (0.0, 0.3, 0.6, 1.2):
    xs = np.array([ellipsometer_thickness(d, d_ad) for d in t])
    res = calibrate(xs, y)
    assert abs(res[2] / L_TRUE - 1) < 2e-3        # L does not move
    assert abs(res[3] - equivalence * d_ad) < 0.015  # offset follows adsorbate
    series.append((d_ad, res))

# ---------- contrast cases ----------
L_single = L_ASSUMED * x / y
assert np.allclose(L_single, L_TRUE * (1 + c_first / t), rtol=3e-3)
m_origin = np.linalg.lstsq(x[:, None], y, rcond=None)[0][0]
assert abs(m_origin / (kappa * (1 - c_first * x.sum() / np.sum(x * x))) - 1) < 3e-3
GROWTH = 0.05
x_grow = np.array([ellipsometer_thickness(d, D_AD + GROWTH * (d - t_mean))
                   for d in t])
L_grow = calibrate(x_grow, y)[2]
assert abs(L_grow / (L_TRUE * (1 + GROWTH * equivalence)) - 1) < 3e-3

# ---------- random scatter of the adsorbate ----------
SCATTER = 0.15
rng = np.random.default_rng(7)
xr = t + c_first + SCATTER * rng.standard_normal((200000, n))
dx = xr - xr.mean(axis=1, keepdims=True)
dy = kappa * (t - t_mean)
forward = dx @ dy / np.sum(dx * dx, axis=1)
reverse = dx @ dy / np.sum(dy * dy)
bias_formula = -SCATTER ** 2 * (n - 3) / S_tt
sd_formula = SCATTER / np.sqrt(S_tt)
bias_mc = forward.mean() / kappa - 1
sd_mc = forward.std() / kappa
reverse_bias = reverse.mean() * kappa - 1
assert abs(bias_mc - bias_formula) < 3e-4
assert abs(sd_mc / sd_formula - 1) < 0.03
assert abs(reverse_bias) < 3e-4

# ---------- adsorbate on the photoemission sample ----------
KE_OX, KE_SI = 1486.6 - 103.0, 1486.6 - 99.0      # eV
L_SI_LINE = L_TRUE * (KE_SI / KE_OX) ** 0.75      # rough energy scaling
mid = 5.0
xps_shift = (xps_thickness(mid, length_si=L_SI_LINE, adsorbate=D_AD)
             - xps_thickness(mid, length_si=L_SI_LINE))
absolute_factor = oxide_signal(mid, L_TRUE, D_AD) / oxide_signal(mid, L_TRUE)
assert abs(xps_shift) < 0.005 and absolute_factor < 0.9

# ---------- neglected effects ----------
F = 1.05                                          # true R0 / assumed R0
h = 1e-3
local = []
for d in (t[0], t[-1]):
    numeric = (xps_thickness(d + h, R0 / F) - xps_thickness(d - h, R0 / F)) / (2 * h)
    eu = np.exp(d / (L_TRUE * COS_E))
    assert abs(numeric / (kappa * F * eu / (1 + F * (eu - 1))) - 1) < 1e-5
    local.append(numeric / kappa)

SUBOXIDE, DRIFT = 0.1, 0.01
L_drift = L_TRUE * (1 + DRIFT * (t - t_mean) / t_range)
y_drift = L_ASSUMED * COS_E * np.log1p(np.expm1(t / (L_drift * COS_E)))
drift_slope = np.polyfit(t, y_drift, 1)[0] / kappa - 1
assert abs(drift_slope + DRIFT * t_mean / t_range) < 3e-4

effects = {
    "R0 assumed too small by factor 1/1.05":
        (x, np.array([xps_thickness(d, R0 / F) for d in t])),
    "0.1 nm suboxide not counted by XPS":
        (np.array([ellipsometer_thickness(d + SUBOXIDE) for d in t]),
         np.array([xps_thickness(d, suboxide=SUBOXIDE) for d in t])),
    "different L for the two Si 2p lines":
        (x, np.array([xps_thickness(d, length_si=L_SI_LINE) for d in t])),
    "L rising 1 % across the range": (x, y_drift),
    "true oxide index 0.01 above assumed":
        (np.array([ellipsometer_thickness(d, n_true=N_OX + 0.01) for d in t]), y),
    "true incidence angle 0.05 deg above":
        (np.array([ellipsometer_thickness(d, angle_true=ANGLE + 0.05) for d in t]), y),
}

# ---------- report ----------
print(f"True L / assumed L_a: {L_TRUE:.2f} / {L_ASSUMED:.2f} nm; L_a/L = {kappa:.4f}")
print(f"Emission angle 34 deg, cos = {COS_E:.4f}; R0 = {R0:.4f}")
print(f"Wavelength {WAVELENGTH} nm, incidence {ANGLE} deg")
print(f"Indices: Si {N_SI}, oxide {N_OX}, adsorbate {N_AD}")
print(f"Films: n = {n}, {t[0]} to {t[-1]} nm, mean {t_mean:.2f} nm, S_tt {S_tt:.3f} nm^2")
print(f"Ellipsometric phase per oxide thickness: {sensitivity:.3f} deg/nm")
print(f"Optical weight g: oxide {weight(N_OX).real:.3f}, adsorbate {weight(N_AD).real:.3f}")
print(f"Adsorbate {D_AD} nm: ratio {equivalence:.4f}, first-order c = {c_first:.4f} nm")
print("Sample t, x (ellipsometry), y (XPS), single-sample L, all nm:")
for i in (0, 3, 7, n - 1):
    print(f"  {t[i]:.1f}  {x[i]:.4f}  {y[i]:.4f}  {L_single[i]:.3f}")
print(f"Spread of x - t over all films: {offset_spread:.5f} nm")
print(f"Fit: slope {slope:.5f}, intercept {intercept:.4f} nm")
print(f"Fit: L = {L_fit:.4f} nm, c = {c_fit:.4f} nm")
print("Adsorbate (nm), slope, intercept (nm), L (nm), c (nm):")
for d_ad, res in series:
    print(f"  {d_ad:.1f}  {res[0]:.5f}  {res[1]:.4f}  {res[2]:.4f}  {res[3]:.4f}")
print(f"Forced through origin: slope {m_origin:.4f}, L = {L_ASSUMED / m_origin:.3f} nm")
print(f"Adsorbate growing by {GROWTH} nm per nm oxide: L = {L_grow:.3f} nm")
print(f"Adsorbate scatter (standard deviation): {SCATTER} nm")
print(f"  slope bias: simulated {100 * bias_mc:.3f} %, formula {100 * bias_formula:.3f} %")
print(f"  slope spread: simulated {100 * sd_mc:.2f} %, formula {100 * sd_formula:.2f} %")
print(f"  bias with x regressed on y: {100 * reverse_bias:.3f} %")
print(f"Adsorbate {D_AD} nm on a {mid} nm XPS sample: y shifts {xps_shift:.5f} nm")
print(f"  absolute oxide intensity is multiplied by {absolute_factor:.3f}")
print(f"L ratio of the two lines (Si/oxide): {L_SI_LINE / L_TRUE:.5f}")
print(f"R0 error: local slope factor {local[0]:.4f} at {t[0]} nm, {local[1]:.4f} at {t[-1]} nm")
print(f"Drift of L: slope change {100 * drift_slope:.3f} %")
print("Neglected effect: change of inferred L (%), change of inferred c (nm)")
for name, (xe, ye) in effects.items():
    _, _, L_e, c_e = calibrate(xe, ye)
    print(f"  {name}: {100 * (L_e / L_fit - 1):+.3f}, {c_e - c_fit:+.4f}")
print("PASS")
```

Printed output:

```
True L / assumed L_a: 3.50 / 3.00 nm; L_a/L = 0.8571
Emission angle 34 deg, cos = 0.8290; R0 = 0.8974
Wavelength 632.8 nm, incidence 70.0 deg
Indices: Si (3.88+0.02j), oxide 1.46, adsorbate 1.4
Films: n = 14, 1.5 to 8.0 nm, mean 4.75 nm, S_tt 56.875 nm^2
Ellipsometric phase per oxide thickness: 2.875 deg/nm
Optical weight g: oxide 6.860, adsorbate 6.413
Adsorbate 0.6 nm: ratio 0.9349, first-order c = 0.5609 nm
Sample t, x (ellipsometry), y (XPS), single-sample L, all nm:
  1.5  2.0609  1.2857  4.809
  3.0  3.5607  2.5714  4.154
  5.0  5.5604  4.2857  3.892
  8.0  8.5598  6.8571  3.745
Spread of x - t over all films: 0.00107 nm
Fit: slope 0.85728, intercept -0.4811 nm
Fit: L = 3.4994 nm, c = 0.5612 nm
Adsorbate (nm), slope, intercept (nm), L (nm), c (nm):
  0.0  0.85714  -0.0000  3.5000  0.0000
  0.3  0.85721  -0.2405  3.4997  0.2806
  0.6  0.85728  -0.4811  3.4994  0.5612
  1.2  0.85745  -0.9624  3.4988  1.1223
Forced through origin: slope 0.7781, L = 3.856 nm
Adsorbate growing by 0.05 nm per nm oxide: L = 3.663 nm
Adsorbate scatter (standard deviation): 0.15 nm
  slope bias: simulated -0.426 %, formula -0.435 %
  slope spread: simulated 1.97 %, formula 1.99 %
  bias with x regressed on y: -0.007 %
Adsorbate 0.6 nm on a 5.0 nm XPS sample: y shifts -0.00091 nm
  absolute oxide intensity is multiplied by 0.813
L ratio of the two lines (Si/oxide): 1.00217
R0 error: local slope factor 1.0292 at 1.5 nm, 1.0030 at 8.0 nm
Drift of L: slope change -0.729 %
Neglected effect: change of inferred L (%), change of inferred c (nm)
  R0 assumed too small by factor 1/1.05: -1.070, -0.0554
  0.1 nm suboxide not counted by XPS: -0.761, +0.0609
  different L for the two Si 2p lines: +0.234, -0.0027
  L rising 1 % across the range: +0.734, -0.0286
  true oxide index 0.01 above assumed: +0.999, -0.0007
  true incidence angle 0.05 deg above: +0.839, +0.0076
PASS
```
